# Why the Quadratic Stark Law Fails in an Infinite Well

**Question.** A carrier sits in the ground level of a quantum well with impenetrable walls. A weak electric field across the well lowers the level in proportion to the square of the field. Why does this law fail when the field is strong, and what replaces it?

## The mechanism: a displacement that runs out of room

Take one particle of mass $m$ in one dimension, between hard walls at $z=\pm L/2$, with potential energy $eFz$ and $F>0$. The force pushes it towards negative $z$. A carrier of opposite charge has the mirror-image problem and the same energies.

The zero-field ground state is symmetric, so it has no dipole moment, and the field must first create one by displacing the charge. In a weak field the displacement grows as $F$. The energy gained is force times displacement, hence $F^2$. The quadratic law therefore assumes that the charge keeps moving in proportion to the field, but the walls allow a mean displacement of less than $L/2$. Once the particle is pressed into the low corner, the energy gained per unit of added field can only creep towards a fixed limit, while squeezing the particle costs kinetic energy.

To make this quantitative, set
$$x=\frac zL,\qquad f=\frac{2meFL^3}{\hbar^2},\qquad E=\frac{\hbar^2}{2mL^2}\,\varepsilon .$$
Multiplying the Schrödinger equation by $2mL^2/\hbar^2$ gives
$$-u''+f x\,u=\varepsilon u,\qquad u(\pm\tfrac12)=0. \tag{1}$$
One number, $f$, decides the regime. It is the field energy across the well, $eFL$, divided by the confinement unit $\hbar^2/(2mL^2)$.

For normalized $u$, write $\varepsilon=\langle u|h|u\rangle$ with $h=-d^2/dx^2+fx$ and differentiate. The change of $u$ contributes $\varepsilon\,d\langle u|u\rangle/df=0$, which leaves
$$\frac{d\varepsilon}{df}=\langle x\rangle>-\frac12 . \tag{2}$$
The slope of the level is the mean position, and a density spread over the well cannot have its mean at the wall. A law $\varepsilon=\pi^2-cf^2$ has slope $-2cf$, which grows without limit. It becomes impossible at $f=1/(4c)$ at the latest.

The energy itself is also bounded. Kinetic energy is positive and $fx\ge-f/2$, so $\varepsilon>-f/2$. A parabola must eventually fall below this line.

A harmonic well shows that strong field alone is not to blame. Replace the walls by a potential $\kappa x^2$ and complete the square:
$$\kappa x^2+fx=\kappa\Big(x+\frac f{2\kappa}\Big)^2-\frac{f^2}{4\kappa}.$$
The well moves rigidly and its levels fall by $f^2/(4\kappa)$ at every field. If $\kappa=1/(4c)$, its weak-field response equals that of the box. At $f=300$ its computed shift is $-98.75$, still quadratic, while the box gives $-55.09$. The harmonic well lets the charge move as far as the field asks; the box does not.

## The weak-field formula and its first correction

Let $h_0=-d^2/dx^2$. At zero field $\varepsilon=\pi^2$ and $\varphi_0=\sqrt2\cos\pi x$. Expand
$$u=\varphi_0+f\varphi_1+f^2\varphi_2+\dots,\qquad \varepsilon=\pi^2+f\varepsilon_1+f^2\varepsilon_2+\dots,$$
with each correction $\varphi_n$ orthogonal to $\varphi_0$. Order $f^n$ of (1) reads
$$(h_0-\pi^2)\varphi_n=-x\varphi_{n-1}+\sum_{j=1}^{n}\varepsilon_j\varphi_{n-j}. \tag{3}$$
Project on $\varphi_0$. The left side vanishes after two integrations by parts, because all functions vanish at the walls. Hence $\varepsilon_n=\langle\varphi_0|x|\varphi_{n-1}\rangle$. Reflection $x\to-x$ turns $f$ into $-f$ without changing the spectrum, so odd orders vanish.

For $n=1$ we need $(h_0-\pi^2)\varphi_1=-\sqrt2\,x\cos\pi x$. Direct differentiation gives
$$(h_0-\pi^2)\,x\cos\pi x=2\pi\sin\pi x,$$
$$(h_0-\pi^2)\,x^2\sin\pi x=-2\sin\pi x-4\pi x\cos\pi x,$$
and $(h_0-\pi^2)\sin\pi x=0$. Try $\varphi_1=Ax\cos\pi x+Bx^2\sin\pi x+D\sin\pi x$. The terms in $x\cos\pi x$ require $4\pi B=\sqrt2$. The terms in $\sin\pi x$ require $2\pi A=2B$. The wall condition at $x=\tfrac12$ requires $B/4+D=0$. Thus
$$\varphi_1=\frac{\sqrt2}{4\pi}\Big[\frac{x\cos\pi x}{\pi}+\Big(x^2-\frac14\Big)\sin\pi x\Big].$$
It is odd, hence orthogonal to $\varphi_0$. The second-order energy is
$$\varepsilon_2=\frac1{2\pi}\Big[\frac1\pi\int x^2\cos^2\pi x\,dx+\frac12\int\Big(x^3-\frac x4\Big)\sin2\pi x\,dx\Big],$$
with integrals from $-\tfrac12$ to $\tfrac12$. Put $k=2\pi$ and integrate by parts, using $\cos(\pm\pi)=-1$:
$$\int x\sin kx\,dx=\frac1k,\qquad \int x^2\cos kx\,dx=-\frac2k\cdot\frac1k=-\frac1{2\pi^2},$$
$$\int x^3\sin kx\,dx=\frac1{4k}+\frac3k\Big(-\frac2{k^2}\Big)=\frac1{4k}-\frac6{k^3}.$$
Since $\cos^2\pi x=\tfrac12(1+\cos kx)$, the first integral in the bracket is $\tfrac1{24}-\tfrac1{4\pi^2}$. In the second, the terms $1/(4k)$ cancel and leave $\tfrac12(-6/k^3)=-3/(8\pi^3)$. Therefore
$$\varepsilon_2=\frac1{2\pi}\Big[\frac1{24\pi}-\frac1{4\pi^3}-\frac3{8\pi^3}\Big]=-\frac{15-\pi^2}{48\pi^4}\equiv-c,$$
with $c=0.001097$. In ordinary units,
$$\Delta E\simeq-\frac{15-\pi^2}{24\pi^4}\,\frac{me^2F^2L^4}{\hbar^2}\qquad(\text{weak field}). \tag{4}$$

The next term shows how the law begins to fail. Replace $x\varphi_0$ in $\varepsilon_4=\langle\varphi_0|x|\varphi_3\rangle$ by $-(h_0-\pi^2)\varphi_1$, move the operator onto $\varphi_3$, and use (3) for $n=3$:
$$\varepsilon_4=\langle\varphi_1|x|\varphi_2\rangle+c\langle\varphi_1|\varphi_1\rangle .$$
Equation (3) for $n=2$, projected on $\varphi_2$, turns the first term into $-\langle\varphi_2|h_0-\pi^2|\varphi_2\rangle$, which is negative. The second term is positive. It arises because weight moved into $\varphi_1$ is no longer available in $\varphi_0$. Numerical evaluation gives $\varepsilon_4=+2.22\times10^{-8}$, so the second term wins and the quadratic law first errs by overstating the shift.

With these two terms alone, the quadratic shift is 10% larger than the full one when $\varepsilon_4f^2/c=1/11$, or $f\approx67$. The numerical solution of (1) puts this point at $f=75.2$; the difference comes from higher orders. The slope argument gave the later value $1/(4c)=227.8$. That is where the law becomes impossible, well after it has become inaccurate.

## The strong-field formula

When the particle is pressed into the low corner, the far wall hardly matters. The potential it feels is a triangle: one hard wall and one linear slope. Its size $\ell$ follows from setting the kinetic scale equal to the field energy over the same distance:
$$\frac{\hbar^2}{2m\ell^2}=eF\ell\quad\Rightarrow\quad \ell=\Big(\frac{\hbar^2}{2meF}\Big)^{1/3}=Lf^{-1/3}.$$
The energy scale is $eF\ell\propto F^{2/3}$. This is the origin of the two-thirds power: a stronger field also shrinks the region in which it holds the particle.

To find the coefficient, measure distance from the low corner by $t=f^{1/3}(x+\tfrac12)$. Then $u''=f^{2/3}d^2u/dt^2$ and $fx=f^{2/3}t-f/2$. Dividing (1) by $f^{2/3}$,
$$-\frac{d^2u}{dt^2}+t\,u=\eta\,u,\qquad \eta=\frac{\varepsilon+f/2}{f^{2/3}} .$$
This is Airy's equation in the variable $t-\eta$, with solutions $\mathrm{Ai}(t-\eta)$ and $\mathrm{Bi}(t-\eta)$. The far wall is at $t=f^{1/3}$. If it is remote, the growing solution Bi must be dropped. The near wall then requires $\mathrm{Ai}(-\eta)=0$. The lowest root is $\eta=a_1=2.33811$, where $-a_1$ is the first zero of Ai. Hence
$$\varepsilon\simeq-\frac f2+a_1f^{2/3}. \tag{5}$$
Multiplying by $\hbar^2/(2mL^2)$ gives
$$E\simeq-\frac{eFL}2+a_1\Big(\frac{\hbar^2}{2m}\Big)^{1/3}(eF)^{2/3}. \tag{6}$$
The first term is the linear drop of the corner. The second is the confinement energy above the corner, from which $L$ has cancelled. The Stark shift is measured from the zero-field level, so
$$\Delta\varepsilon\simeq-\frac f2+a_1f^{2/3}-\pi^2. \tag{7}$$

Equation (2) applied to (5) gives $\langle x\rangle\simeq-\tfrac12+\tfrac23a_1f^{-1/3}$. The dipole saturates, with a slowly shrinking remainder. The field energy measured from the corner is $f(\langle x\rangle+\tfrac12)=\tfrac23a_1f^{2/3}$, so two thirds of the confinement term is field energy and one third is kinetic.

**When is the far wall remote?** Keep both Airy functions. The two wall conditions have a common solution if
$$\mathrm{Ai}(-\eta)\,\mathrm{Bi}(f^{1/3}-\eta)=\mathrm{Bi}(-\eta)\,\mathrm{Ai}(f^{1/3}-\eta).$$
Let $\eta=a_1+\delta$ with small $\delta$, and $y=f^{1/3}-a_1$. To first order $\mathrm{Ai}(-\eta)=-\delta\,\mathrm{Ai}'(-a_1)$; elsewhere set $\delta=0$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$, taken at the zero of Ai, gives $\mathrm{Bi}(-a_1)=-1/[\pi\mathrm{Ai}'(-a_1)]$. Therefore
$$\delta=\frac{\mathrm{Ai}(y)}{\pi\,[\mathrm{Ai}'(-a_1)]^2\,\mathrm{Bi}(y)}\propto e^{-4y^{3/2}/3}\quad(y\gg1),$$
where the last step uses $\mathrm{Ai}/\mathrm{Bi}\to\tfrac12e^{-4y^{3/2}/3}$. The far wall raises the level by $f^{2/3}\delta$. The condition for (5) is that $L/\ell=f^{1/3}$ exceed $a_1$ by a margin of order two or more. Below that the formula fails; at $f=0$ it would give a shift of $-\pi^2$ instead of zero.

## From one law to the other

The scaled shifts are:

| $f$ | full | quadratic | eq. (7) |
|---:|---:|---:|---:|
| 30 | −0.970 | −0.988 | −2.295 |
| 100 | −9.434 | −10.973 | −9.497 |
| 300 | −55.089 | −98.754 | −55.090 |
| 1000 | −276.06 | −1097.3 | −276.06 |

The quadratic law is 10% too large at $f=75.2$, and (7) comes within 1% of the full shift at $f=92.9$. With these two tolerances the ranges nearly touch. With 1% for both there would be a wide gap, since the quadratic law is already about 2% too large at $f=30$.

The validity of (7) does not mean that the shift is linear from there on. The two-thirds term is $2a_1f^{-1/3}$ times the linear term in size, and the two cancel at $f=(2a_1)^3=102.3$. To see how slowly linearity arrives, use the local exponent $p=d\ln|\Delta\varepsilon|/d\ln f$. From (7), $f\,d|\Delta\varepsilon|/df=\tfrac f2-\tfrac23a_1f^{2/3}$. Subtracting $|\Delta\varepsilon|$ and dividing by it,
$$p-1\simeq\frac{\tfrac13a_1f^{2/3}-\pi^2}{\tfrac f2-a_1f^{2/3}+\pi^2}\;\longrightarrow\;\tfrac23a_1f^{-1/3}.$$
The full solution gives $p=1.767$ at $f=100$, $1.455$ at $f=300$ and still $1.090$ at $f=10^4$. Over a limited range of fields, data from the middle region could pass for a power law with an exponent between one and two, although no such law underlies them.

## The numbers in a modulator well

A quantum-well electroabsorption modulator can use the Stark shift to move an absorption edge across a fixed laser line. Take $L=15$ nm and $F=0.10$ MV/cm, with masses $0.067\,m_0$ for the electron and $0.35\,m_0$ for the heavy hole, rough values for GaAs. The field energy across the well is $eFL=150$ meV for both carriers.

For the hole, the zero-field level of 4.77 meV fixes the energy unit, $4.77/\pi^2=0.483$ meV, and so $f=150/0.483\approx310$. Equation (7) gives
$$\Delta E_h=-75.0+51.8-4.8=-28.0\ \text{meV},$$
equal to the full solution at this precision. The quadratic law gives $-51.0$ meV. It would also put the mean position at $-10.2$ nm, outside the wall at $-7.5$ nm. The actual mean is $-4.05$ nm.

For the electron, the zero-field level is 24.9 meV, the unit is 2.53 meV and $f\approx59$. The full shift is $-9.2$ meV, against $-9.8$ meV from the quadratic law and $-10.0$ meV from (7). The lighter particle is still in the region between the laws, nearer the quadratic one. The same field is thus moderate for one carrier and strong for the other, because $f$ is proportional to mass.

The transition energy falls by the sum, 37.1 meV, which moves an edge that starts near 855 nm by 22.5 nm to longer wavelength. The quadratic law predicts 60.8 meV, or 37.4 nm. Its energy shift is 64% larger than the full one, and nearly all the excess comes from the hole. The two carriers are also pulled apart: the squared overlap of their envelopes, to which the band-to-band strength of this transition is proportional, drops from 1 to 0.17.

The mass dependence changes as well. With a hole mass of $0.45\,m_0$ at the same width and field, (4) would raise the hole shift by 29%. The full solution raises it by 11%, to 31.1 meV. The linear drop contains no mass; the two-thirds term falls by 4.2 meV and the zero-field level by 1.1 meV, so the shift grows by only their difference, 3.1 meV.

## Beside a real device

The result depends strongly on the width. In a 10 nm well at the same field, $f\propto L^3$ falls to about 92 for the hole and 18 for the electron, and the failure is much milder. The edge here lies near 855 nm, where silicon absorbs, so a silicon waveguide would need another well material.

Of the assumptions examined here, the hard walls change the shift most. With barriers of 0.25 eV for the electron and 0.15 eV for the hole, each 10 nm thick and with unchanged masses, the shifts become $-18.4$ and $-36.1$ meV. Their sum, about 55 meV, is 47% above the hard-wall result, and the squared overlap falls to about 0.055 instead of 0.17. Heavier barrier masses of $0.092\,m_0$ and $0.40\,m_0$ move the shifts further, to $-19.5$ and $-36.6$ meV. The weak-field part of this increase follows from penetration. The hole's wave decays in the barrier over $\hbar/\sqrt{2mV}\approx0.85$ nm, which acts as a well of about 16.7 nm, and $(16.7/15)^4\approx1.54$ raises the quadratic estimate from 51 to about 78 meV. The finite-barrier calculation gives about 79 meV for the quadratic extrapolation (79.2 when scaled from a field 50 times weaker, 79.4 in the zero-field limit). That is 2.2 times the hole's actual shift, so the failure survives soft walls.

Finite barriers also let carriers escape. A semiclassical estimate of tunnelling out of the ground level gives about 0.5 ns for the electron and 90 ns for the hole; the widths of the exact resonances give 0.17 ns and 46 ns. At 300 K these are not the escape times. The ground levels lie only about 176 and 107 meV below the barrier top at the low edge. Rough estimates of thermal emission over the barrier and of tunnelling from thermally occupied higher levels give about 0.03 to 0.1 ns for the electron and 0.01 to 0.02 ns for the hole. Even these times correspond to $\hbar/\tau$ below 0.1 meV, small against the shifts. Two further corrections were estimated, both smaller than the barrier effect, and two operating conditions were checked:

- A variational estimate of the exciton binding with hard-wall envelopes falls from 7.3 to 5.4 meV, which reduces the red shift of the exciton line by about 2 meV; with the finite barriers the reduction is about 2.4 meV. The exciton also spreads in the plane, so its line loses roughly another factor of two in strength beyond the overlap.
- Nonparabolicity changes the electron shift by about $-0.7$ meV.
- The two lowest heavy-hole levels are 38.8 meV apart at this field, against a thermal energy of 25.9 meV at 300 K. In an unstrained GaAs well the lowest light-hole level, not treated here, lies between them. Any holes present would partly occupy these higher levels; the calculation assumes a nearly empty well.
- The field is about a quarter of a rough breakdown field of 0.4 MV/cm.

For a design with well-confined carriers, the first quantity to compute is therefore $f$, separately for each carrier. Where it is well below 75, equation (4) serves for that carrier within the hard-wall model. Where it is above about 93, equation (7) does. In between, equation (1) should be solved numerically. These limits hold for hard walls. With the finite barriers used above, and $f$ still computed from the nominal width, the quadratic extrapolation is 10% too large already at $f\approx44$ for the electron and $f\approx55$ for the hole (near 40 and 53 with the heavier barrier masses). The finite barriers must therefore be included before the shift is used as a device number. The numerical output lists most of the computed values quoted here.

## Calculated quantities

```
c (quadratic coefficient) = 0.001097
c4 (fourth-order coefficient) = 2.221e-08
a1 (Airy zero) = 2.33811
f where quadratic <x> reaches wall = 227.8
f where quadratic law is 10% too large = 75.2
f where triangular law is within 1% = 92.9
f where linear and 2/3 terms are equal = 102.3
harmonic control shift, f=300 = -98.75
scaled shifts: f, full, quadratic, triangular, exponent
     10     -0.110      -0.110     -4.017  1.996
     30     -0.970      -0.988     -2.295  1.966
    100     -9.434     -10.973     -9.497  1.767
    300    -55.089     -98.754    -55.090  1.455
   1000   -276.059   -1097.261   -276.059  1.247
  10000  -3924.616 -109726.146  -3924.616  1.090
well width = 15.0 nm, field = 0.10 MV/cm
field energy across well eFL = 150.0 meV
electron: mass = 0.067 m0, f = 59.4
  zero-field level = 24.94 meV
  length l = 3.845 nm
  2/3-power term = 89.91 meV
  full shift = -9.17 meV
  quadratic shift = -9.77 meV
  triangular shift = -10.03 meV
  mean position = -1.73 nm
  quadratic-law position = -1.95 nm
hole: mass = 0.350 m0, f = 310.0
  zero-field level = 4.77 meV
  length l = 2.216 nm
  2/3-power term = 51.82 meV
  full shift = -27.96 meV
  quadratic shift = -51.03 meV
  triangular shift = -27.96 meV
  mean position = -4.05 nm
  quadratic-law position = -10.21 nm
transition shift, full = -37.1 meV = 22.5 nm
transition shift, quadratic = -60.8 meV = 37.4 nm
squared overlap at field = 0.174
finite barrier 0.25 eV, electron: full -18.4, quadratic -21.4 meV
finite barrier 0.15 eV, hole: full -36.1, quadratic -79.2 meV
escape time (10 nm barrier): electron 5.5e-01, hole 9.4e+01 ns
exciton binding: zero field 7.3, at field 5.4 meV
nonparabolic change of electron shift = -0.66 meV
hole shift if mass is 0.45 m0 = -31.1 meV
kT at 300 K = 25.9 meV
hole level spacing at field = 38.8 meV
field / rough breakdown field (0.4 MV/cm) = 0.25
```
